# Density of states of a nearly free electron metal at one pair of Bragg planes

**Problem.** Electrons in a model crystalline wiring metal feel the potential $U(z)=V_G e^{iGz}+V_G^* e^{-iGz}$ from one family of lattice planes with spacing $d=2\pi/G$. Find the density of states $g(E)$ near the Bragg planes $k_z=\pm G/2$ by two methods.

## Premises and conventions

- $g(E)$ counts both spins, per unit volume and energy. Energy is measured from the bottom of the free band, and $m$ is the free electron mass.
- Motion parallel to the planes is free, with wavevector $\mathbf k_\parallel$.
- Two-wave model: for $0<k<G$, the plane wave $k_z=k$ couples to $k_z=k-G$ and to no other. Each plane wave with $|k_z|<G$ thus enters once, apart from isolated points.
- The scales are

$$E_G=\frac{\hbar^2(G/2)^2}{2m},\qquad u=\frac{E}{E_G},\qquad v=\frac{|V_G|}{E_G},\qquad g_0=\frac{mG}{2\pi^2\hbar^2}.$$

- The ranges are $0<v<1$ and $0\le u\le 4$.

Write $k=\tfrac{G}{2}(1+x)$ with $-1<x<1$. Then $k-G=-\tfrac G2(1-x)$. A choice of phase for the basis waves makes the coupling real, and the Hamiltonian for motion along $z$ is $E_G\,h(x)$ with

$$h(x)=\begin{pmatrix}(1+x)^2 & v\\ v&(1-x)^2\end{pmatrix}.$$

## Result

With

$$a(u)=u+1-\sqrt{4u+v^2},$$

$$\boxed{\;\frac{g(E)}{g_0}=\begin{cases}1-\sqrt{a(u)}, & 0\le u\le 1-v\\[2pt] 1, & 1-v\le u\le 1+v\\[2pt] 1+\sqrt{a(u)}, & 1+v\le u\le 4\end{cases}}$$

## Derivation 1: diagonalise and measure a length in k-space

**Step 1: in-plane integral.** Let $\varepsilon_\pm(k)$ be the two energies of motion along $z$. Then

$$g(E)=2\sum_\pm\int_0^G\frac{dk}{2\pi}\int\frac{d^2k_\parallel}{(2\pi)^2}\,\delta\!\left(E-\varepsilon_\pm(k)-\frac{\hbar^2k_\parallel^2}{2m}\right).$$

Put $t=\hbar^2k_\parallel^2/2m$, so that $d^2k_\parallel\to 2\pi k_\parallel\,dk_\parallel=(2\pi m/\hbar^2)\,dt$. The inner integral is $m/(2\pi\hbar^2)$ if $\varepsilon_\pm<E$ and zero if $\varepsilon_\pm>E$. Hence

$$g(E)=\frac{m}{2\pi^2\hbar^2}\,L(E),$$

where $L(E)$ is the total length of $k$, summed over both bands, on which $\varepsilon_\pm(k)<E$.

**Step 2: bands.** The eigenvalues of $h$ are

$$\frac{\varepsilon_\pm}{E_G}=1+x^2\pm\sqrt{4x^2+v^2}.$$

At $x=0$ they are $1\pm v$, so the gap is $2|V_G|$.

**Step 3: boundary of the occupied length.** Setting $\varepsilon_\pm=E$ and squaring gives

$$x^4-2(u+1)x^2+(u-1)^2-v^2=0,$$

with roots $x^2=a$ and $x^2=b$, where $b=u+1+\sqrt{4u+v^2}$. Since $b>1$, a boundary inside $|x|<1$ must have $x^2=a$.

**Step 4: lower band.** As a function of $y=x^2$, the energy $1+y-\sqrt{4y+v^2}$ is convex. It equals $1-v$ at $y=0$ and $2-\sqrt{4+v^2}<0$ at $y=1$.

- For $0\le u<1-v$ it therefore crosses $u$ once, and the states below $E$ have $|x|>\sqrt a$. Their length is $\tfrac G2\cdot2(1-\sqrt a)=G(1-\sqrt a)$.
- For $u\ge1-v$ the whole band lies below $E$, because a convex function has its maximum at an end of the interval. The length is $G$.

**Step 5: upper band.** The energy $1+y+\sqrt{4y+v^2}$ increases from $1+v$ to $2+\sqrt{4+v^2}>4$. For $1+v<u\le4$ the states below $E$ have $|x|<\sqrt a$, which adds the length $G\sqrt a$.

Multiplying the total length by $m/(2\pi^2\hbar^2)$ gives the boxed result.

## Derivation 2: resolvent, without diagonalisation

**Step 1: energy derivative.** The density of states is also

$$g(E)=-\frac2\pi\,\mathrm{Im}\int\frac{d^2k_\parallel}{(2\pi)^2}\int_0^G\frac{dk}{2\pi}\,\mathrm{Tr}\,\frac{1}{E+i0-t-E_Gh}.$$

The in-plane integral is $\frac{m}{2\pi\hbar^2}\int_0^\infty dt$, and the integrand depends on $E-t$. Its imaginary part vanishes below the lowest eigenvalue, so differentiation with respect to $E$ leaves the value at $t=0$. With $dk=\tfrac G2dx$,

$$\frac{d}{du}\frac{g}{g_0}=\frac{\nu(u)}2,\qquad \nu(u)=-\frac1\pi\,\mathrm{Im}\int_{-1}^{1}dx\,\mathrm{Tr}\,\frac1{u+i0-h(x)}.$$

**Step 2: trace from the determinant.** Let

$$D(x,u)=\det(u-h)=(1+x^2-u)^2-4x^2-v^2=(x^2-a)(x^2-b).$$

Since $\mathrm{Tr}(u-h)^{-1}=\partial_uD/D$,

$$\mathrm{Tr}\,\frac1{u-h}=-\frac{a'}{x^2-a}-\frac{b'}{x^2-b},$$

where primes denote $d/du$.

**Step 3: imaginary part.** For $u\ge0$ we have $b>1$, so the second term has no pole in $|x|\le1$. In the first term, $a(u+i\eta)=a+i\eta a'$ to first order in $\eta$, and its imaginary part tends to $-\pi|a'|\,\delta(x^2-a)$. For $0<a<1$,

$$\nu(u)=|a'|\int_{-1}^1\delta(x^2-a)\,dx=\frac{|a'|}{\sqrt a}.$$

The product $ab=(u-1)^2-v^2$ is negative in the gap. There $a<0$ and $\nu=0$, so $g$ is constant. Outside the gap, for $0\le u\le4$, $a$ lies between 0 and 1: the condition $a<1$ means $u<\sqrt{4u+v^2}$, which holds on this range.

**Step 4: the constant.** For $u$ in the gap, $D=(x^2-a)(x^2-b)<0$ at every $|x|<1$. A negative determinant of the $2\times2$ matrix $u-h$ means that one eigenvalue of $h$ lies below $u$. Integrating $\nu$ from below the spectrum up to the gap counts this one eigenvalue at each $x$ and gives $\int_{-1}^1dx=2$. Hence $g/g_0=\tfrac12\cdot2=1$.

**Step 5: integrate away from the gap.** The derivative $a'=1-2/\sqrt{4u+v^2}$ changes sign at $u=1-v^2/4$, inside the gap.

- Below the gap $a'<0$, so $\frac{d}{du}\frac g{g_0}=-\frac{d\sqrt a}{du}$.
- Above the gap $a'>0$, so $\frac{d}{du}\frac g{g_0}=+\frac{d\sqrt a}{du}$.

Since $a=0$ at both edges, continuity with the plateau gives $1-\sqrt a$ below and $1+\sqrt a$ above, which is the boxed result.

## Van Hove points and comparison with the free parabola

Near $x=0$,

$$\frac{\varepsilon_\pm}{E_G}\simeq1\pm v+\left(1\pm\frac2v\right)x^2.$$

The in-plane curvatures are positive. At $E_G-|V_G|$ the curvature along $z$ is negative, which makes the point a saddle $M_1$. At $E_G+|V_G|$ all three curvatures are positive, which makes it a minimum $M_0$. At a small distance $\delta=|E-E_{\rm edge}|/E_G$ outside the gap,

$$\frac g{g_0}\simeq1-\sqrt{\frac{v\,\delta}{2-v}}\ \ (\text{below }M_1),\qquad \frac g{g_0}\simeq1+\sqrt{\frac{v\,\delta}{2+v}}\ \ (\text{above }M_0).$$

Thus $g$ is continuous, and its slope diverges on the outer side of each edge.

For $v=0$ the result becomes $g_{\rm free}=g_0\sqrt u$. Since $\sqrt{4u+v^2}>2\sqrt u$, we have $a<(1-\sqrt u)^2$. So $g>g_{\rm free}$ below the gap and $g<g_{\rm free}$ above it. The plateau crosses the parabola at $E=E_G$.

**Numerical case.** Take an assumed plane spacing $d=0.25$ nm and an assumed $|V_G|=1$ eV. Then $E_G=6.02$ eV and the gap is 2 eV. Densities are in eV⁻¹ nm⁻³.

| Energy | $E$ (eV) | $g_{\rm free}$ | $g$ |
|---|---|---|---|
| $E_G-2\lvert V_G\rvert$ | 4.02 | 13.65 | 14.07 |
| $E_G-\lvert V_G\rvert$ ($M_1$) | 5.02 | 15.26 | 16.71 |
| $E_G$ | 6.02 | 16.71 | 16.71 |
| $E_G+\lvert V_G\rvert$ ($M_0$) | 7.02 | 18.04 | 16.71 |
| $E_G+2\lvert V_G\rvert$ | 8.02 | 19.29 | 18.94 |

These values belong to the model with the two assumed parameters.

## What each route assumes

**Both routes** assume independent electrons with spin degeneracy, one pair of Bragg planes, the two-wave Hamiltonian, free in-plane motion with mass $m$, and the stated ranges of $u$ and $v$.

**Derivation 1** further uses the explicit eigenvalues and their shape as functions of $x^2$: convexity of the lower band and monotonic growth of the upper one. These fix which side of $|x|=\sqrt a$ lies below $E$. The height of the plateau follows from the length of the filled lower band.

**Derivation 2** uses the factorised determinant, the limit $E+i0$ and a spectrum bounded from below. It needs no explicit bands, but it yields the derivative of $g$. The height of the plateau therefore needs the separate eigenvalue count from the sign of $D$.